# Why a superlens can amplify evanescent waves without creating energy: verification in Python

```python
# Result under test: an evanescent TM wave amplified by a lossless slab carries
# no time-averaged normal flux if it is also evanescent in a lossless exit
# medium and the slab is off resonance. Absorption or a propagating exit wave
# draws flux, which the source supplies.
# Symbols: H_y = h(z) exp(i kx x - i w t); k0 = w/c; eps = relative permittivity;
# kappa = sqrt(kx^2 - eps k0^2); g = h'/eps; r, t = H amplitudes per incident H.
# Lengths are in nm and wave numbers in 1/nm; fields and fluxes are in SI units.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

Z0 = const.mu_0 * const.c


def kappa(eps, kx, k0, mu=1.0):
    return -1j * np.sqrt(eps * mu * k0**2 - kx**2 + 0j)


def slab_rt(kx, k0, eps, d):
    """Closed-form reflection and transmission of the slab."""
    k = [kappa(e, kx, k0) for e in eps]
    a = [k[j] / eps[j] for j in range(3)]
    r12 = (a[0] - a[1]) / (a[0] + a[1])
    r23 = (a[1] - a[2]) / (a[1] + a[2])
    den = 1 + r12 * r23 * np.exp(-2 * k[1] * d)
    r = (r12 + r23 * np.exp(-2 * k[1] * d)) / den
    t = (1 + r12) * (1 + r23) * np.exp(-k[1] * d) / den
    return r, t


def march(kx, k0, eps, d, mu2=1.0):
    """Integrate Maxwell's equations backward from the exit face."""
    x, w = np.polynomial.legendre.leggauss(40)
    z = (d * (x + 1) / 2)[::-1]
    weights = (d * w / 2)[::-1]
    e1, e2, e3 = eps

    def rhs(_, y):
        return np.array([e2 * y[1], (kx**2 / e2 - k0**2 * mu2) * y[0]])

    start = np.array([1.0, -kappa(e3, kx, k0) / e3], dtype=complex)
    sol = solve_ivp(rhs, (d, 0.0), start, method="DOP853", rtol=1e-11,
                    atol=1e-14, max_step=d / 40, t_eval=np.append(z, 0.0))
    assert sol.success
    h, g = sol.y
    a1 = kappa(e1, kx, k0) / e1
    incident = (h[-1] - g[-1] / a1) / 2
    reflected = (h[-1] + g[-1] / a1) / 2
    return (reflected / incident, 1 / incident,
            h[:-1] / incident, g[:-1] / incident, weights)


def electric_squared(h, g, eps, kx, k0):
    return (Z0 / k0)**2 * (abs(g)**2 + abs(kx * h / eps)**2)


def input_flux(kx, k0, eps, d):
    r = slab_rt(kx, k0, eps, d)[0]
    return Z0 / k0 * (kappa(eps[0], kx, k0) / eps[0]).real * r.imag


def instantaneous_flux(ex, hy):
    phase = 2 * np.pi * np.arange(256) / 256
    return (ex * np.exp(-1j * phase)).real * (hy * np.exp(-1j * phase)).real


# Rough typical optical constants and chosen geometry
wavelength, period, d = 365.0, 120.0, 35.0
spacer_thickness, resist_thickness = 40.0, 120.0
eps_spacer, eps_silver = 2.3, -2.4 + 0.25j
n_resist, k_resist = 1.70, 0.02
eps_resist = (n_resist + 1j * k_resist)**2
eps_inf, fermi_velocity, incident_field = 5.0, 1.4e6, 20.0
k0, kx = 2 * np.pi / wavelength, 2 * np.pi / period
omega = const.c * k0 * 1e9
clean = (eps_spacer, eps_silver.real, eps_resist.real)
lossy = (eps_spacer, eps_silver, eps_resist)
resist_only = (eps_spacer, eps_silver.real, eps_resist)
high_index = (eps_spacer, eps_silver.real, 3.5**2)
k1, k2, k3 = [kappa(e, kx, k0).real for e in clean]
H0 = incident_field * k0 * eps_spacer / (Z0 * np.hypot(k1, kx))

# Closed-form amplitudes against numerical integration
runs = {}
for name, eps in (("clean", clean), ("lossy", lossy),
                  ("resist", resist_only), ("high", high_index)):
    runs[name] = march(kx, k0, eps, d)
    for formula, numerical in zip(slab_rt(kx, k0, eps, d), runs[name][:2]):
        assert abs(formula - numerical) < 1e-7 * (1 + abs(numerical))
r_clean, t_clean, h_clean, g_clean, weights = runs["clean"]
r_lossy, t_lossy, h_lossy, g_lossy, _ = runs["lossy"]
assert abs(t_clean) > 1 and abs(t_lossy) > 1

# Ideal slab with both permittivity and permeability reversed
ideal = march(kx, k0, (eps_spacer, -eps_spacer, eps_spacer), d, mu2=-1.0)
assert abs(ideal[0]) < 1e-7
assert abs(ideal[1] / np.exp(k1 * d) - 1) < 1e-7

# Two-exponential flux against a time average of real fields
A, B, z_test = 1 + 0.3j, -0.4 + 0.7j, 12.0
down, up = A * np.exp(-k2 * z_test), B * np.exp(k2 * z_test)
ex_test = -1j * Z0 * k2 * (up - down) / (k0 * clean[1])
average = instantaneous_flux(ex_test, up + down).mean()
formula = Z0 * k2 / (k0 * clean[1]) * (np.conj(A) * B).imag
assert abs(average / formula - 1) < 1e-10

# Lossless flux at every sampled depth and at the exit face
for h, g in zip(h_clean, g_clean):
    flux_t = instantaneous_flux(-1j * Z0 * g / k0, h)
    assert abs(flux_t.mean()) < 1e-8 * Z0 / k0 * abs(t_clean)**2 * k3 / clean[2]
exit_t = instantaneous_flux(1j * Z0 * k3 * t_clean * H0 / (k0 * clean[2]),
                            t_clean * H0)
assert abs(exit_t.mean()) < 1e-8 * exit_t.max()

# A lossless slab passes on unchanged the flux drawn by an absorbing resist
_, _, h_res, g_res, _ = runs["resist"]
flux_res = Z0 / (2 * k0) * (g_res * np.conj(h_res)).imag
flux_res_in = input_flux(kx, k0, resist_only, d)
assert flux_res_in > 0
assert np.max(abs(flux_res / flux_res_in - 1)) < 1e-6

# A lossless high-index exit medium carries power away
t_high = slab_rt(kx, k0, high_index, d)[1]
kz_high = np.sqrt(high_index[2] * k0**2 - kx**2)
flux_high = input_flux(kx, k0, high_index, d)
flux_high_exit = Z0 * abs(t_high)**2 * kz_high / (2 * k0 * high_index[2])
assert flux_high > 0 and abs(flux_high / flux_high_exit - 1) < 1e-9

# Absorbed power by quadrature against input flux
flux_in = input_flux(kx, k0, lossy, d) * H0**2
e2_silver = electric_squared(h_lossy, g_lossy, eps_silver, kx, k0) * H0**2
loss_silver = k0 / (2 * Z0) * eps_silver.imag * np.sum(weights * e2_silver)
kr = kappa(eps_resist, kx, k0)


def resist_density(z):
    h = H0 * t_lossy * np.exp(-kr * z)
    e2 = electric_squared(h, -kr * h / eps_resist, eps_resist, kx, k0)
    return k0 / (2 * Z0) * eps_resist.imag * e2


loss_resist = quad(resist_density, 0, 20 / kr.real, epsabs=1e-13)[0]
assert abs((loss_silver + loss_resist) / flux_in - 1) < 1e-6

# Small-loss limit off resonance, and its failure at a lossless pole
e2_clean = electric_squared(h_clean, g_clean, clean[1], kx, k0)
delta = 1e-5
weak = (clean[0], clean[1] + 1j * delta, clean[2])
predicted = k0 * delta / (2 * Z0) * np.sum(weights * e2_clean)
assert abs(input_flux(kx, k0, weak, d) / predicted - 1) < 1e-4


def pole_condition(q):
    k = [kappa(e, q, k0).real for e in clean]
    a = [k[j] / clean[j] for j in range(3)]
    return ((a[0] + a[1]) * (a[1] + a[2])
            + (a[0] - a[1]) * (a[1] - a[2]) * np.exp(-2 * k[1] * d))


pole = brentq(pole_condition, kx, 0.15, xtol=1e-16, rtol=1e-14)
weaker = (clean[0], clean[1] + 0.5j * delta, clean[2])
pole_ratio = input_flux(pole, k0, weaker, d) / input_flux(pole, k0, weak, d)
assert abs(pole_ratio - 2) < 0.02

# Stored energy from fields against input flux during slow exponential growth
plasma_ratio2 = eps_inf - clean[1]
dispersion = eps_inf + plasma_ratio2
magnetic = const.mu_0 * np.sum(weights * abs(h_clean)**2)
electric = const.epsilon_0 * np.sum(weights * e2_clean)
W_slab = 0.25e-9 * (dispersion * electric + magnetic)
W_naive = 0.25e-9 * (clean[1] * electric + magnetic)
e2_exit = electric_squared(t_clean, -k3 * t_clean / clean[2], clean[2], kx, k0)
W_exit = 0.25e-9 * (const.epsilon_0 * clean[2] * e2_exit
                    + const.mu_0 * abs(t_clean)**2) / (2 * k3)


def drude_stack(scale):
    return (clean[0], eps_inf - plasma_ratio2 / scale**2, clean[2])


growth = 1e-4
scale = 1 + 1j * growth
r_grow = slab_rt(kx, k0 * scale, drude_stack(scale), d)[0]
a_grow = kappa(clean[0], kx, k0 * scale) / clean[0]
ex_grow = -1j * Z0 * a_grow * (r_grow - 1) / (k0 * scale)
flux_grow = 0.5 * (ex_grow * np.conj(1 + r_grow)).real
assert abs(flux_grow / (2 * growth * omega * (W_slab + W_exit)) - 1) < 1e-4

# Response time of the lossless transmission
step = 1e-5
t_plus = slab_rt(kx, k0 * (1 + step), drude_stack(1 + step), d)[1]
t_minus = slab_rt(kx, k0 * (1 - step), drude_stack(1 - step), d)[1]
response_time = abs((t_plus - t_minus) / (2 * step * omega * t_clean))

# Comparison stack and sizes of neglected effects
polymer = (eps_spacer, eps_spacer, eps_resist)
t_polymer = slab_rt(kx, k0, polymer, d)[1]
extra_loss = plasma_ratio2 * fermi_velocity / (d * 1e-9 * omega)


def changed_t(change=0.0, thickness=d):
    eps = (eps_spacer, eps_silver + change, eps_resist)
    return abs(slab_rt(kx, k0, eps, thickness)[1])


to_mw, to_aj = 0.1, 1e14
print(f"wavelength {wavelength:.0f} nm; grating period {period:.0f} nm")
print(f"silver {d:.0f} nm; spacer {spacer_thickness:.0f} nm; resist {resist_thickness:.0f} nm")
print(f"permittivity: spacer {eps_spacer:.2f}; silver {eps_silver:.2f}")
print(f"resist index {n_resist:.2f} + {k_resist:.2f}i; permittivity {eps_resist:.4f}")
print(f"incident evanescent electric amplitude {incident_field:.1f} V/m")
print(f"incident magnetic amplitude {H0:.5f} A/m")
print(f"k0 {k0:.6f} 1/nm; kx {kx:.6f} 1/nm")
print(f"lossless kappa: spacer {k1:.5f}, silver {k2:.5f}, resist {k3:.5f} 1/nm")
print(f"ideal-slab H amplification {abs(ideal[1]):.3f}")
print(f"lossless r {r_clean.real:.3f}; t {t_clean.real:.3f}")
print(f"lossy r {r_lossy:.3f}; t {t_lossy:.3f}; |t| {abs(t_lossy):.3f}")
print(f"lossless exit flux: oscillation peak {exit_t.max()*to_mw:.4f} mW/cm2")
print(f"lossless exit flux: |average|/peak {abs(exit_t.mean())/exit_t.max():.1e}")
print(f"lossless silver, absorbing resist: flux {flux_res_in*H0**2*to_mw:.5f} mW/cm2")
print(f"lossless exit of index 3.5: |t| {abs(t_high):.3f}, flux {flux_high*H0**2*to_mw:.5f} mW/cm2")
print(f"lossy stack: input flux {flux_in*to_mw:.5f} mW/cm2")
print(f"absorbed in silver {loss_silver*to_mw:.5f} mW/cm2")
print(f"absorbed in resist {loss_resist*to_mw:.5f} mW/cm2")
print(f"resist share of input flux {100*loss_resist/flux_in:.2f} percent")
print(f"spacer polymer in place of silver: |t| {abs(t_polymer):.4f}")
print(f"resist power ratio, silver/polymer {abs(t_lossy/t_polymer)**2:.2f}")
print(f"Drude background {eps_inf:.1f}; d(w eps)/dw {dispersion:.2f}")
print(f"lossless stored energy: silver {W_slab*H0**2*to_aj:.5f} aJ/cm2")
print(f"lossless stored energy: resist {W_exit*H0**2*to_aj:.5f} aJ/cm2")
print(f"silver energy if dispersion is ignored {W_naive*H0**2*to_aj:.5f} aJ/cm2")
print(f"growth test: rate/w {growth:.1e}; flux/(2 rate W) {flux_grow/(2*growth*omega*(W_slab+W_exit)):.7f}")
print(f"lossless transmission response time {response_time*1e15:.3f} fs")
print(f"lossless pole at grating period {2*np.pi/pole:.2f} nm")
print(f"pole flux ratio when a very weak silver loss, far below that of real silver, is halved {pole_ratio:.4f}")
print(f"surface scattering: added Im eps {extra_loss:.4f}; |t| becomes {changed_t(1j*extra_loss):.3f}")
print(f"nonlocal parameter kx vF/w {kx*1e9*fermi_velocity/omega:.4f}")
print(f"silver thickness -2/+2 nm: |t| {changed_t(thickness=d-2):.3f}/{changed_t(thickness=d+2):.3f}")
print(f"silver Re eps -0.2/+0.2: |t| {changed_t(-0.2):.3f}/{changed_t(0.2):.3f}")
print(f"resist round-trip decay factor {np.exp(-2*kr.real*resist_thickness):.2e}")
print(f"mask feedback for unit mask reflection {abs(r_lossy)*np.exp(-2*k1*spacer_thickness):.3f}")
print("success")
```

Printed output:

```
wavelength 365 nm; grating period 120 nm
silver 35 nm; spacer 40 nm; resist 120 nm
permittivity: spacer 2.30; silver -2.40+0.25j
resist index 1.70 + 0.02i; permittivity 2.8896+0.0680j
incident evanescent electric amplitude 20.0 V/m
incident magnetic amplitude 0.03033 A/m
k0 0.017214 1/nm; kx 0.052360 1/nm
lossless kappa: spacer 0.04539, silver 0.05876, resist 0.04342 1/nm
ideal-slab H amplification 4.897
lossless r -25.393; t -15.119
lossy r -7.771+11.644j; t -2.958+7.632j; |t| 8.185
lossless exit flux: oscillation peak 3.4585 mW/cm2
lossless exit flux: |average|/peak 6.8e-19
lossless silver, absorbing resist: flux 0.09712 mW/cm2
lossless exit of index 3.5: |t| 2.484, flux 0.01512 mW/cm2
lossy stack: input flux 0.46269 mW/cm2
absorbed in silver 0.43344 mW/cm2
absorbed in resist 0.02925 mW/cm2
resist share of input flux 6.32 percent
spacer polymer in place of silver: |t| 0.2319
resist power ratio, silver/polymer 1245.44
Drude background 5.0; d(w eps)/dw 12.40
lossless stored energy: silver 7.15853 aJ/cm2
lossless stored energy: resist 0.48727 aJ/cm2
silver energy if dispersion is ignored -1.10596 aJ/cm2
growth test: rate/w 1.0e-04; flux/(2 rate W) 0.9999073
lossless transmission response time 20.785 fs
lossless pole at grating period 50.42 nm
pole flux ratio when a very weak silver loss, far below that of real silver, is halved 2.0000
surface scattering: added Im eps 0.0574; |t| becomes 7.101
nonlocal parameter kx vF/w 0.0142
silver thickness -2/+2 nm: |t| 9.842/6.676
silver Re eps -0.2/+0.2: |t| 11.359/4.907
resist round-trip decay factor 2.98e-05
mask feedback for unit mask reflection 0.371
success
```
